# Decay of Dimer-Induced Strain Below Si(001) in the Keating Model: a program that tests the result

```python
# Result under test: in a Keating model of Si(001) with symmetric 2x1 dimers the
# alternating subsurface displacement w_n is one evanescent mode,
#   w_(n+4) = lam*w_n,  layer energy E_(n+4) = lam^2*E_n,
#   lam + 1/lam = (K^2 + J^2 - M^2)/(K*J),  K, J, M functions of alpha and beta.
# alpha, beta: bond and angle stiffness; a0: cubic lattice constant; d: bond length;
# h: layer spacing; p: half the surface period; x: dimer axis; z: outward normal.
# Lengths in nm, energies in eV; layers are counted from 0 in arrays, 1 in print.
from itertools import combinations
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize

a0, alpha_SI, beta_SI = 0.543, 48.0, 14.0          # nm, N/m, N/m (rough, silicon)
to_eV = 1e-18 / sc.e                               # N/m -> eV/nm^2
alpha, beta = alpha_SI * to_eV, beta_SI * to_eV
h, p, d = a0 / 4, a0 / np.sqrt(8), a0 * np.sqrt(3) / 4


def build(nlay, ny=1, dimer=True, rest=d, angle_scale=1.0):
    """Topology of a slab with a 2 x ny surface cell; every term is K*(r1.r2-t)^2."""
    origin = [(0, 0), (0, p), (p, p), (p, 0)]
    pos, layer = [], []
    for n in range(nlay):
        for m in range(ny):
            for j in range(2):
                x0, y0 = origin[n % 4]
                pos.append((x0 + 2 * p * j, y0 + 2 * p * m, -h * n))
                layer.append(n)
    pos, layer = np.array(pos), np.array(layer)
    box = np.array([4 * p, 2 * p * ny])
    neigh = [[] for _ in pos]
    bonds = []

    def connect(i, j, shift, is_dimer):
        bonds.append((i, j, shift, is_dimer))
        neigh[i].append((j, shift, is_dimer))
        neigh[j].append((i, -shift, is_dimer))

    for i, n in enumerate(layer):
        if n == nlay - 1:
            continue
        for sign in (1, -1):
            v = np.array([0, sign * p, -h] if n % 2 == 0 else [sign * p, 0, -h])
            for j in np.where(layer == n + 1)[0]:
                q = (pos[i] + v - pos[j])[:2] / box
                if np.allclose(q, np.round(q), atol=1e-6):
                    connect(i, j, np.append(np.round(q) * box, 0.0), False)
    if dimer:
        for m in range(ny):
            connect(2 * m, 2 * m + 1, np.zeros(3), True)
    rows = []
    for i, j, s, dim in bonds:
        t = rest**2 if dim else d**2
        rows.append((i, j, j, s, s, 3 * alpha / (8 * d**2), t, True))
    for i, lst in enumerate(neigh):
        for (j, s1, d1), (k, s2, d2) in combinations(lst, 2):
            f = angle_scale if (d1 or d2) else 1.0
            rows.append((i, j, k, s1, s2, f * 3 * beta / (8 * d**2), -d**2 / 3, False))
    nt, na = len(rows), len(pos)
    L1, L2, share = np.zeros((nt, na)), np.zeros((nt, na)), np.zeros((nt, nlay))
    for q, (i, j, k, s1, s2, K, t, is_bond) in enumerate(rows):
        L1[q, j] += 1
        L1[q, i] -= 1
        L2[q, k] += 1
        L2[q, i] -= 1
        if is_bond:
            share[q, layer[i]] += 0.5
            share[q, layer[j]] += 0.5
        else:
            share[q, layer[i]] += 1.0
    free = np.repeat((layer < nlay - 2)[:, None], 3, axis=1)
    return SimpleNamespace(
        pos=pos, layer=layer, L1=L1, L2=L2, share=share, free=free, ny=ny,
        s1=np.array([r[3] for r in rows]), s2=np.array([r[4] for r in rows]),
        K=np.array([r[5] for r in rows]), t=np.array([r[6] for r in rows]),
        is_bond=np.array([r[7] for r in rows]))


def term_energy(s, X, stretch=1.0):
    r1 = s.L1 @ X + s.s1 * stretch
    r2 = s.L2 @ X + s.s2 * stretch
    g = (r1 * r2).sum(axis=1) - s.t
    return s.K * g**2, g, r1, r2


def derivatives(s, X):
    e, g, r1, r2 = term_energy(s, X)
    G = (s.L1[:, :, None] * r2[:, None, :] + s.L2[:, :, None] * r1[:, None, :])
    G = G.reshape(len(g), -1)
    B = s.L1.T @ ((s.K * g)[:, None] * s.L2)
    H = 2 * G.T @ (s.K[:, None] * G) + 2 * np.kron(B + B.T, np.eye(3))
    return e.sum(), 2 * G.T @ (s.K * g), H


def relax(s, X):
    """Damped Newton minimisation over the free coordinates."""
    X, f, damp = X.copy(), s.free.ravel(), 1.0
    for _ in range(300):
        e, grad, H = derivatives(s, X)
        if np.abs(grad[f]).max() < 1e-10:
            return X
        Hf = H[np.ix_(f, f)]
        for _ in range(40):
            try:
                A = Hf + damp * np.eye(len(Hf))
                np.linalg.cholesky(A)
                step = np.zeros(X.size)
                step[f] = -np.linalg.solve(A, grad[f])
                trial = X + step.reshape(-1, 3)
                if term_energy(s, trial)[0].sum() <= e + 1e-12:
                    X = trial
                    damp = 0.1 * damp if damp > 1e-5 else 0.0
                    break
            except np.linalg.LinAlgError:
                pass
            damp = max(10 * damp, 1e-3)
    raise RuntimeError("relaxation did not converge")


def start(s):
    X = s.pos.copy()
    for m in range(s.ny):
        X[2 * m] += (0.06, 0, -0.01)
        X[2 * m + 1] += (-0.06, 0, -0.01)
    return X


def layer_energy(s, X):
    return term_energy(s, X)[0] @ s.share / s.ny


def amplitudes(s, X):
    """Alternating amplitude and mean height change of each layer (2x1 cell)."""
    u = (X - s.pos).reshape(-1, 2, 3)
    w = np.array([(v[0, 0] - v[1, 0]) / 2 if n % 4 < 2 else (v[1, 2] - v[0, 2]) / 2
                  for n, v in enumerate(u)])
    return w, u[:, :, 2].mean(axis=1), u


def lattice_mode(al, be):
    """Decay factor per four layers and the profile (a, b, c, d) with c = 1."""
    U = (2 * al - be)**2 / (2 * al + be)
    V = (2 * al - 3 * be)**2 / (2 * al + 5 * be)
    M, K, J = 4 * al + 5 * be - (U + V) / 2, 2 * (al + be), (U - V) / 2
    roots = np.roots([1, -(K**2 + J**2 - M**2) / (K * J), 1])
    lam = float(np.real(roots[np.argmin(np.abs(roots))]))
    lower = M / (K - J / lam)
    above = lower / lam
    total = (2 * al - be) * (1 - above) / (2 * al + be)
    diff = (3 * be - 2 * al) * (1 + above) / (2 * al + 5 * be)
    profile = np.array([(total + diff) / np.sqrt(8), (total - diff) / np.sqrt(8),
                        1.0, lower])
    return lam, profile


rng = np.random.default_rng(3)
NL = 32
slab = build(NL)

# Derivatives against finite differences at a random distorted geometry.
small = build(12)
Xr = start(small) + 0.005 * rng.standard_normal(small.pos.shape)
v = rng.standard_normal(Xr.shape)
eps = 1e-6
_, g0, H0 = derivatives(small, Xr)
ep, gp, _ = derivatives(small, Xr + eps * v)
em, gm, _ = derivatives(small, Xr - eps * v)
assert abs((ep - em) / (2 * eps) - g0 @ v.ravel()) < 1e-5 * np.linalg.norm(g0)
assert np.linalg.norm((gp - gm) / (2 * eps) - H0 @ v.ravel()) < 1e-5 * np.linalg.norm(H0 @ v.ravel())

# Elastic constants from the energy of an interior layer under uniform strain.
bare = build(NL, dimer=False)
assert term_energy(bare, bare.pos)[0].sum() < 1e-20


def strain_density(direction, e=1e-4):
    total = 0.0
    for sgn in (1, -1):
        f = 1 + sgn * e * np.array(direction)
        total += (term_energy(bare, bare.pos * f, f)[0] @ bare.share)[12] / 2
    return total / (2 * a0**3 / 8) / e**2


C11 = 2 * strain_density([0, 0, 1.0])
C12 = (strain_density([1.0, 1.0, 1.0]) / 1.5 - C11) / 2
assert abs(C11 * a0 / (alpha + 3 * beta) - 1) < 1e-5
assert abs(C12 * a0 / (alpha - beta) - 1) < 1e-5

# Relaxed slab: a true minimum with the mirror symmetry of the symmetric dimer.
X = relax(slab, start(slab))
fr = slab.free.ravel()
_, _, Hrel = derivatives(slab, X)
lowest = np.linalg.eigvalsh(Hrel[np.ix_(fr, fr)])[0]
assert lowest > 0
w, zmean, u = amplitudes(slab, X)
EL = layer_energy(slab, X)
Etot = EL.sum()
assert np.abs(u[:, :, 1]).max() < 1e-9
for n in range(NL):
    if n % 4 < 2:
        assert abs(u[n, 0, 0] + u[n, 1, 0]) < 1e-9 and abs(u[n, 0, 2] - u[n, 1, 2]) < 1e-9
    else:
        assert np.abs(u[n, :, 0]).max() < 1e-9

# A different minimiser from a start without symmetry finds the same minimum.
fs = small.free.ravel()
X12 = relax(small, start(small))


def objective(q):
    Y = small.pos.ravel().copy()
    Y[fs] = q
    e, g, _ = derivatives(small, Y.reshape(-1, 3))
    return e, g[fs]


noisy = start(small) + 0.003 * rng.standard_normal(small.pos.shape)
other = minimize(objective, noisy.ravel()[fs], jac=True, method="L-BFGS-B",
                 options=dict(maxiter=4000, maxfun=5000, ftol=1e-15, gtol=1e-7))
E12 = layer_energy(small, X12).sum()
assert abs(other.fun - E12) < 1e-6

# The nonlinear slab against the one-mode lattice solution.
lam, profile = lattice_mode(alpha, beta)
lam_slab = w[14] / w[10]
assert abs(lam_slab / lam - 1) < 1e-4
assert np.abs(w[12:16] / w[14] - profile).max() < 1e-4 * np.abs(profile).max()
energy_ratio = EL[12] / EL[8]
assert abs(energy_ratio / lam**2 - 1) < 1e-3
mean_ratio = zmean[12] / zmean[8]
assert abs(mean_ratio / lam**2 - 1) < 2e-2

# Layer-uniform linear response to a force pair with zero total force.
mu_roots = np.roots([1, 2 * (alpha + 2 * beta) / beta, 1])
mu = float(np.real(mu_roots[np.argmin(np.abs(mu_roots))]))
_, _, Hb = derivatives(bare, bare.pos)
force = np.zeros(bare.pos.shape)
force[:2, 2], force[2:4, 2] = 1.0, -1.0
fb = bare.free.ravel()
resp = np.zeros(force.size)
resp[fb] = np.linalg.solve(Hb[np.ix_(fb, fb)], force.ravel()[fb])
spacing = np.diff(resp.reshape(-1, 2, 3)[:, :, 2].mean(axis=1))
mu_slab = spacing[5] / spacing[4]
assert abs(mu_slab / mu - 1) < 1e-5

# Changed dimer bonding alters the amplitude, not the decay factor.
variants = []
for label, opts in (("rest length +5%", dict(rest=1.05 * d)),
                    ("dimer angle stiffness halved", dict(angle_scale=0.5))):
    sv = build(NL, **opts)
    Xv = relax(sv, start(sv))
    wv = amplitudes(sv, Xv)[0]
    assert abs(wv[14] / wv[10] / lam - 1) < 1e-4
    variants.append((label, layer_energy(sv, Xv).sum(), wv[2], wv[14] / wv[10]))

# Alternating buckling imposed on a 2x2 cell, mean dimer height kept.
# Holding that height applies a net vertical force, which strains every layer down
# to the clamp: the deep-layer energies depend on slab thickness and do not show
# how far the buckling pattern itself reaches.
tilt = 0.07
buck = build(16, ny=2)
Xb = buck.pos + np.array([u[n, i % 2] for i, n in enumerate(buck.layer)])
flat_energy = layer_energy(buck, Xb).sum()
assert abs(flat_energy - Etot) < 1e-6
Xb[:4, 2] += 0.5 * tilt * np.array([1, -1, -1, 1])
buck.free[:4, 2] = False
EB = layer_energy(buck, relax(buck, Xb))
assert EB.sum() > Etot

# Einstein estimate of the motion of an interior atom at 300 K.
T, mass = 300.0, 28.09 * sc.atomic_mass
k_site = Hb[3 * 28 + 2, 3 * 28 + 2] * sc.e * 1e18
omega = np.sqrt(k_site / mass)
rms = np.sqrt(sc.hbar / (2 * mass * omega) / np.tanh(sc.hbar * omega / (2 * sc.k * T)))

_, _, r1, r2 = term_energy(slab, X)
n1, n2 = np.linalg.norm(r1, axis=1), np.linalg.norm(r2, axis=1)
bond_strain = n1[slab.is_bond] / d - 1
ang = np.degrees(np.arccos(((r1 * r2).sum(axis=1) / (n1 * n2))[~slab.is_bond]))
ideal = np.degrees(np.arccos(-1 / 3))
worst = ang[np.argmax(np.abs(ang - ideal))]
w12 = amplitudes(small, X12)[0]
s20 = build(20)
X20 = relax(s20, start(s20))
amp_len, cont_len = a0 / np.log(1 / abs(lam)), 2 * p / np.pi
cum = np.cumsum(EL) / Etot

print(f"lattice constant {a0:.3f} nm; alpha {alpha_SI:.1f} N/m; beta {beta_SI:.1f} N/m")
print(f"bond length d {d:.4f} nm; layer spacing h {h:.4f} nm; surface period {2*p:.4f} nm")
gpa = sc.e * 1e18
print(f"C11 {C11*gpa:.1f} GPa; C12 {C12*gpa:.1f} GPa (from strained layers)")
print(f"slab layers {NL}, of which clamped 2; lowest Hessian eigenvalue {lowest:.3f} eV/nm^2")
print(f"relaxed dimer length {np.linalg.norm(X[1]-X[0]):.4f} nm")
print(f"elastic energy per dimer {Etot:.4f} eV = {Etot*sc.e/(8*p*p*1e-18):.4f} J/m^2")
print(f"bond strain: minimum {100*bond_strain.min():.2f} %, maximum {100*bond_strain.max():.2f} %")
print(f"most distorted angle {worst:.2f} deg (ideal {ideal:.2f} deg)")
print("layer: alternating w (pm), mean dz (pm), energy/dimer (meV), cumulative (%)")
for n in range(12):
    print(f"{n+1:3d}: {1e3*w[n]:11.4g} {1e3*zmean[n]:11.3g} {1e3*EL[n]:11.4g} {100*cum[n]:10.5f}")
print(f"energy below layer 2: {100*(1-cum[1]):.2f} %; below layer 4: {100*(1-cum[3]):.3f} %")
print(f"layers needed for 99 % of the energy: {int(np.argmax(cum >= 0.99))+1}")
print(f"lambda per 4 layers: formula {lam:.6f}, slab {lam_slab:.6f}")
print(f"geometric mean amplitude factor per layer {abs(lam)**0.25:.4f}")
print(f"energy factor per 4 layers: lambda^2 {lam**2:.6f}, slab {energy_ratio:.6f}")
print("mode profile a,b,c,d (c=1): formula " + " ".join(f"{q:.4f}" for q in profile))
print("mode profile, slab layers 13-16:    " + " ".join(f"{q:.4f}" for q in w[12:16]/w[14]))
print(f"uniform mode mu per layer: formula {mu:.6f}, linear response {mu_slab:.6f}")
print(f"deep mean-height factor per 4 layers, slab (last two digits not converged) {mean_ratio:.6f}")
print(f"amplitude decay length {amp_len:.4f} nm; energy decay length {amp_len/2:.4f} nm")
print(f"isotropic continuum amplitude decay length {cont_len:.4f} nm")
for fac in (0.8, 1.2):
    print(f"lambda with beta times {fac:.1f}: {lattice_mode(alpha, fac*beta)[0]:.5f}")
print(f"energy shift, 12 to 32 layers {Etot-E12:.2e} eV; 20 to 32 {Etot-layer_energy(s20, X20).sum():.2e} eV")
print(f"layer-5 amplitude shift, 12 to 32 layers {1e3*(w[4]-w12[4]):.2e} pm")
for label, ev, w3, lv in variants:
    print(f"{label}: energy {ev:.4f} eV, layer-3 w {1e3*w3:.3f} pm, lambda {lv:.5f}")
print(f"imposed buckling {tilt:.2f} nm (rough), mean height held by a force that strains all layers: elastic energy per dimer {EB.sum():.4f} eV")
for n in (2, 4, 8):
    print(f"layer {n+1} energy per dimer: flat {1e3*EL[n]:.4g} meV, buckled {1e3*EB[n]:.4g} meV")
print(f"Einstein rms motion per axis at {T:.0f} K: {rms*1e12:.2f} pm")
print("PASS")
```

Output:

```
lattice constant 0.543 nm; alpha 48.0 N/m; beta 14.0 N/m
bond length d 0.2351 nm; layer spacing h 0.1358 nm; surface period 0.3840 nm
C11 165.7 GPa; C12 62.6 GPa (from strained layers)
slab layers 32, of which clamped 2; lowest Hessian eigenvalue 1.409 eV/nm^2
relaxed dimer length 0.2435 nm
elastic energy per dimer 0.6745 eV = 0.3665 J/m^2
bond strain: minimum -1.43 %, maximum 3.58 %
most distorted angle 98.29 deg (ideal 109.47 deg)
layer: alternating w (pm), mean dz (pm), energy/dimer (meV), cumulative (%)
  1:       70.21       -12.2       76.04   11.27359
  2:       11.83      -0.799       448.1   77.70606
  3:       12.79      -0.711       97.69   92.18957
  4:       7.223      -0.367       40.25   98.15648
  5:       -2.88     -0.0256       10.42   99.70122
  6:      -1.461    -0.00808      0.4061   99.76142
  7:      -1.029    -0.00433       1.267   99.94928
  8:     -0.5813     -0.0024      0.2616   99.98807
  9:      0.2324   -0.000164     0.06741   99.99806
 10:      0.1177   -5.28e-05    0.002639   99.99845
 11:     0.08295   -2.81e-05    0.008226   99.99967
 12:     0.04685   -1.56e-05      0.0017   99.99992
energy below layer 2: 22.29 %; below layer 4: 1.844 %
layers needed for 99 % of the energy: 5
lambda per 4 layers: formula -0.080605, slab -0.080605
geometric mean amplitude factor per layer 0.5328
energy factor per 4 layers: lambda^2 0.006497, slab 0.006497
mode profile a,b,c,d (c=1): formula 2.8012 1.4194 1.0000 0.5648
mode profile, slab layers 13-16:    2.8012 1.4194 1.0000 0.5648
uniform mode mu per layer: formula -0.092900, linear response -0.092900
deep mean-height factor per 4 layers, slab (last two digits not converged) 0.006440
amplitude decay length 0.2156 nm; energy decay length 0.1078 nm
isotropic continuum amplitude decay length 0.1222 nm
lambda with beta times 0.8: -0.09447
lambda with beta times 1.2: -0.06914
energy shift, 12 to 32 layers -6.42e-06 eV; 20 to 32 -2.71e-10 eV
layer-5 amplitude shift, 12 to 32 layers -1.35e-03 pm
rest length +5%: energy 0.5890 eV, layer-3 w 11.681 pm, lambda -0.08061
dimer angle stiffness halved: energy 0.6524 eV, layer-3 w 13.228 pm, lambda -0.08061
imposed buckling 0.07 nm (rough), mean height held by a force that strains all layers: elastic energy per dimer 1.5393 eV
layer 3 energy per dimer: flat 97.69 meV, buckled 97.45 meV
layer 5 energy per dimer: flat 10.42 meV, buckled 10.84 meV
layer 9 energy per dimer: flat 0.06741 meV, buckled 1.003 meV
Einstein rms motion per axis at 300 K: 4.46 pm
PASS
```
